**Sheet resistance of a partly activated silicon layer**

The program tests $R_s=1/(qn\mu t)$, where $q$ is the elementary charge, $n$ the active electron density, $\mu$ the mobility and $t$ the layer thickness. For $n=10^{20}\ \mathrm{cm^{-3}}$, $\mu=80\ \mathrm{cm^2/(V\,s)}$ and $t=20\ \mathrm{nm}$ it prints 390.09 Ω per square. It asserts that a random count of drifting electrons agrees within 1%, and that resistor networks for a uniform layer, a graded layer, a larger square and a three-square strip agree within one part in a million. It also asserts that counting all dopants as active multiplies the result by the active fraction, which here gives 195 Ω. The simple surface-depletion formula is compared with an integral of Poisson's equation using Fermi–Dirac statistics; for an assumed band bending of 0.5 V, which takes about $2.4\times10^{13}$ trapped electrons per cm², the losses are 12.7% and 12.2%. The loss from diffuse scattering at the faces is compared with a direct average over direction and depth, and both give 7.8%. The junction, oxide-charge and temperature estimates are computed from assumed inputs and are not tested separately.

## Numerical verification

```python
# Result under test: a uniform conducting layer has sheet resistance
#   R_s = 1 / (q n mu t)
# q: elementary charge, n: active electron density, mu: drift mobility,
# t: layer thickness. Lengths are in cm unless a name says otherwise.
# Also sized: depletion, surface scattering and temperature effects.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
n = 1e20                 # active electrons, cm^-3
mu = 80.0                # cm^2/(V s)
t_nm = 20.0
t = t_nm * 1e-7
chemical = 2e20          # all dopant atoms, cm^-3
sigma = q * n * mu       # S/cm
sheet_density = n * t
R_s = 1 / (sigma * t)

# Count electrons crossing a plane in a square with periodic ends.
rng = np.random.default_rng(4)
side = 1e-4
voltage = 0.01
drift_speed = mu * voltage / side
duration = 2e-9
count = int(round(n * side * side * t))
start = rng.uniform(0, side, count)
step = drift_speed * duration + rng.normal(0, 5e-6, count)
net_crossings = np.floor((start + step) / side).sum()
R_count = voltage / (q * net_crossings / duration)
assert abs(R_count / R_s - 1) < 0.01  # counting noise is a few tenths of 1 %


def network_resistance(density, length, width):
    """Kirchhoff solution in length and depth, with full end contacts."""
    nx, nz = 24, len(density)
    dx, dz = length / nx, t / nz
    cond = q * mu * density
    matrix = np.zeros((nx * nz, nx * nz))
    source = np.zeros(nx * nz)

    def link(a, b, g):
        matrix[a, a] += g
        matrix[b, b] += g
        matrix[a, b] -= g
        matrix[b, a] -= g

    for i in range(nx):
        for k in range(nz):
            node = i * nz + k
            along = cond[k] * width * dz / dx
            if i + 1 < nx:
                link(node, node + nz, along)
            if k + 1 < nz:
                mean = 2 * cond[k] * cond[k + 1] / (cond[k] + cond[k + 1])
                link(node, node + 1, mean * width * dx / dz)
            if i == 0:
                matrix[node, node] += 2 * along
                source[node] += 2 * along  # contact held at 1 V
            if i == nx - 1:
                matrix[node, node] += 2 * along  # contact held at 0 V
    potential = np.linalg.solve(matrix, source)
    current = np.sum(2 * cond * width * dz / dx * (1 - potential[:nz]))
    return 1 / current


depth = (np.arange(20) + 0.5) / 20
box = np.full(20, n)
graded = n * (1.9 - 1.8 * depth)  # same number of electrons per area
R_box = network_resistance(box, side, side)
R_large = network_resistance(box, 5 * side, 5 * side)
R_graded = network_resistance(graded, side, side)
R_strip = network_resistance(box, 3 * side, side)
for value in (R_box, R_large, R_graded, R_strip / 3):
    assert abs(value / R_s - 1) < 1e-6
assert abs(R_s - 390) < 1

active_fraction = n / chemical
R_all_active = network_resistance(np.full(20, chemical), side, side)
assert abs(R_all_active / (active_fraction * R_s) - 1) < 1e-6

# Depletion: formula against Poisson's first integral with Fermi statistics.
eps = 11.7 * const.epsilon_0 / 100  # silicon, F/cm
bending = 0.5                     # V, assumed
temperature = 300.0
thermal_voltage = const.k * temperature / q


def depletion_width(doping, volts):
    return np.sqrt(2 * eps * volts / (q * doping))


W_surface = depletion_width(n, bending)
lost_simple = n * W_surface
valley_mass = 0.32 * const.m_e    # rough density-of-states mass per valley
N_c = 12 * (valley_mass * const.k * temperature
            / (2 * np.pi * const.hbar**2))**1.5 * 1e-6


def electron_density(eta):
    integral = quad(lambda s: 2 * s * s * expit(eta - s * s), 0, 9)[0]
    return N_c * 2 / np.sqrt(np.pi) * integral


eta_bulk = brentq(lambda e: electron_density(e) - n, -5, 15)
phi = np.linspace(0, bending, 401)
missing = np.array([n - electron_density(eta_bulk - p / thermal_voltage)
                    for p in phi])
area = np.sum((missing[1:] + missing[:-1]) / 2 * np.diff(phi))
surface_field = np.sqrt(2 * q * area / eps)
lost_fermi = eps * surface_field / q
assert abs(lost_fermi / lost_simple - 1) < 0.08  # sharp-edge approximation
R_depleted = R_s / (1 - lost_fermi / sheet_density)

interface_charge = 1e12           # cm^-2, rough
substrate = 1e18                  # cm^-3, rough
junction_volts = 1.0              # V, rough
lost_junction = substrate * depletion_width(substrate, junction_volts)

# Diffuse faces: average the rebuilt drift over direction and depth.
k_F = (3 * np.pi**2 * n * 1e6 / 6)**(1 / 3)
path_nm = const.hbar * k_F * mu * 1e-4 / q * 1e9
ratio = path_nm / t_nm
kept = dblquad(lambda z, u: 1.5 * (1 - u*u) * (1 - np.exp(-z/(ratio*u))),
               0, 1, 0, 1)[0]
scatter_loss = 3 * ratio / 8
assert abs(kept - (1 - scatter_loss)) < 2e-3
R_scatter = R_s / kept

temp_coefficient = 1e-3           # per K, assumed
warming = 60.0                    # K
R_warm = R_s * (1 + temp_coefficient * warming)

print(f"Active electron density: {n:.2e} cm^-3")
print(f"Mobility: {mu:.0f} cm^2/(V s)")
print(f"Thickness: {t_nm:.0f} nm = {t:.1e} cm")
print(f"Elementary charge: {q:.4e} C")
print(f"Conductivity: {sigma:.1f} S/cm")
print(f"Active sheet density: {sheet_density:.2e} cm^-2")
print(f"Sheet conductance: {sigma*t*1e3:.4f} mS")
print(f"Sheet resistance, formula: {R_s:.2f} ohm per square")
print(f"Sheet resistance, electron count: {R_count:.1f} ohm per square")
print(f"Sheet resistance, box network: {R_box:.2f} ohm per square")
print(f"Sheet resistance, graded network: {R_graded:.2f} ohm per square")
print(f"Resistance of three squares in line: {R_strip:.1f} ohm")
print(f"Chemical dopant density: {chemical:.2e} cm^-3")
print(f"Active fraction: {100*active_fraction:.0f} %")
print(f"Wrong result if all count as active: {R_all_active:.1f} ohm")
print(f"Surface band bending (assumed): {bending:.1f} V")
print(f"Surface depletion width: {W_surface*1e7:.2f} nm")
print(f"Electrons lost, simple: {100*lost_simple/sheet_density:.1f} %")
print(f"Electrons lost, Fermi: {100*lost_fermi/sheet_density:.1f} %")
print(f"Sheet resistance, depleted surface: {R_depleted:.0f} ohm")
print(f"Fermi level above band edge: {eta_bulk*thermal_voltage:.3f} eV")
print(f"Oxide interface charge (rough): {interface_charge:.1e} cm^-2")
print(f"Loss from that charge: {100*interface_charge/sheet_density:.1f} %")
print(f"Substrate doping (rough): {substrate:.1e} cm^-3")
print(f"Junction voltage (rough): {junction_volts:.1f} V")
print(f"Junction loss: {100*lost_junction/sheet_density:.1f} %")
print(f"Fermi wave number: {k_F*1e-9:.3f} nm^-1")
print(f"Mean free path estimate: {path_nm:.2f} nm")
print(f"Diffuse-face loss, formula: {100*scatter_loss:.1f} %")
print(f"Diffuse-face loss, direct average: {100*(1-kept):.1f} %")
print(f"Sheet resistance, diffuse faces: {R_scatter:.0f} ohm")
print(f"Temperature coefficient (assumed): {temp_coefficient:.3f} per K")
print(f"Warming: {warming:.0f} K")
print(f"Sheet resistance after warming: {R_warm:.0f} ohm")
print("all assertions hold")
```

Running it gives:

```
Active electron density: 1.00e+20 cm^-3
Mobility: 80 cm^2/(V s)
Thickness: 20 nm = 2.0e-06 cm
Elementary charge: 1.6022e-19 C
Conductivity: 1281.7 S/cm
Active sheet density: 2.00e+14 cm^-2
Sheet conductance: 2.5635 mS
Sheet resistance, formula: 390.09 ohm per square
Sheet resistance, electron count: 389.1 ohm per square
Sheet resistance, box network: 390.09 ohm per square
Sheet resistance, graded network: 390.09 ohm per square
Resistance of three squares in line: 1170.3 ohm
Chemical dopant density: 2.00e+20 cm^-3
Active fraction: 50 %
Wrong result if all count as active: 195.0 ohm
Surface band bending (assumed): 0.5 V
Surface depletion width: 2.54 nm
Electrons lost, simple: 12.7 %
Electrons lost, Fermi: 12.2 %
Sheet resistance, depleted surface: 444 ohm
Fermi level above band edge: 0.066 eV
Oxide interface charge (rough): 1.0e+12 cm^-2
Loss from that charge: 0.5 %
Substrate doping (rough): 1.0e+18 cm^-3
Junction voltage (rough): 1.0 V
Junction loss: 1.8 %
Fermi wave number: 0.790 nm^-1
Mean free path estimate: 4.16 nm
Diffuse-face loss, formula: 7.8 %
Diffuse-face loss, direct average: 7.8 %
Sheet resistance, diffuse faces: 423 ohm
Temperature coefficient (assumed): 0.001 per K
Warming: 60 K
Sheet resistance after warming: 413 ohm
all assertions hold
```
